# Zigzag nanotube Hamiltonians as independent dimer chains, with error analysis: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
RESULT UNDER TEST
An (n,0) zigzag tube with nearest-neighbour hopping -t and a site energy U_j
that is the same for all n atoms of ring j has exactly the spectrum of n open
chains q = 0..n-1 with site energies U_j and alternating hoppings
-2 t cos(pi q/n) (zigzag link) and -t (axial link).

SYMBOLS
n: atoms per ring; N: number of rings; t: hopping energy (eV)
theta: angle of an atom around the tube; q: angular quantum number
U: site energy of each ring (eV); beta = 2 cos(pi q/n)
Sheet coordinates x (around) and z (along) are in units of the bond length.
The full matrix is built from honeycomb coordinates and distances only.
"""
import time
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit
from scipy.constants import e as q_e, k as k_B, epsilon_0


def honeycomb_tube(n, N):
    """Coordinates of N successive rings, first link being zigzag."""
    rings = []
    m = np.arange(n)
    for row in range(N // 2 + 2):
        x = np.sqrt(3) * (m + row / 2) % (np.sqrt(3) * n)
        rings.append((x, np.full(n, 1.5 * row)))
        rings.append((x, np.full(n, 1.5 * row + 1.0)))
    rings = rings[1:N + 1]
    return (np.concatenate([r[0] for r in rings]),
            np.concatenate([r[1] for r in rings]))


def full_matrix(n, N, U, t_axial, t_zigzag, t_third=0.0, z_period=None):
    """Hamiltonian of all atoms, bonds found from interatomic distances."""
    x, z = honeycomb_tube(n, N)
    width = np.sqrt(3) * n
    dx = x[:, None] - x[None, :]
    dx -= width * np.round(dx / width)
    dz = z[:, None] - z[None, :]
    if z_period is not None:
        dz -= z_period * np.round(dz / z_period)
    dist = np.hypot(dx, dz)
    bond = np.abs(dist - 1) < 1e-6
    axial = np.abs(dx) < 1e-6
    H = -t_axial * (bond & axial) - t_zigzag * (bond & ~axial)
    H = H - t_third * (np.abs(dist - 2) < 1e-6)
    H[np.diag_indices(n * N)] += np.repeat(U, n)
    return H


def chain_links(N, zigzag, axial):
    return -np.where(np.arange(N - 1) % 2 == 0, zigzag, axial)


def chain_matrix(U, zigzag, axial, long_link=0.0):
    """Dense chain; long_link joins rings three apart (third neighbours)."""
    N = len(U)
    h = np.diag(np.asarray(U, float))
    off = chain_links(N, zigzag, axial)
    for j in range(N - 1):
        h[j, j + 1] = h[j + 1, j] = off[j]
    for j in range(0, N - 3, 2):
        h[j, j + 3] = h[j + 3, j] = -long_link
    return h


rng = np.random.default_rng(7)

# --- Small tubes: block form, spectra, unequal bonds, third neighbours -----
worst_small = 0.0
worst_block = 0.0
for n, N in [(5, 12), (6, 13), (7, 12), (9, 11)]:
    U = rng.normal(0, 1, N)
    for t_a, t_z, t_3 in [(1, 1, 0), (1, 0.8, 0), (1, 1, 0.1)]:
        H = full_matrix(n, N, U, t_a, t_z, t_3)
        blocks = []
        for q in range(n):
            axial = t_a + t_3 * 2 * np.cos(2 * np.pi * q / n)
            zigzag = 2 * t_z * np.cos(np.pi * q / n)
            blocks.append(chain_matrix(U, zigzag, axial, t_3))
        union = np.sort(np.concatenate(
            [np.linalg.eigvalsh(h) for h in blocks]))
        diff = np.max(np.abs(np.linalg.eigvalsh(H) - union))
        worst_small = max(worst_small, diff)
        # explicit change of basis to angular waves on the rings
        x, _ = honeycomb_tube(n, N)
        theta = 2 * np.pi * x / (np.sqrt(3) * n)
        ring = np.repeat(np.arange(N), n)
        W = np.zeros((n * N, n * N), complex)
        expected = np.zeros((n * N, n * N))
        for q in range(n):
            W[np.arange(n * N), q * N + ring] = (
                np.exp(1j * q * theta) / np.sqrt(n))
            expected[q * N:(q + 1) * N, q * N:(q + 1) * N] = blocks[q]
        diff = np.max(np.abs(W.conj().T @ H @ W - expected))
        worst_block = max(worst_block, diff)
assert worst_small < 1e-11
assert worst_block < 1e-11

# --- Closed uniform tube: dispersion and gap -------------------------------
n, N = 7, 12
closed = np.linalg.eigvalsh(
    full_matrix(n, N, np.zeros(N), 1, 1, z_period=3 * N / 4))
phases = 2 * np.pi * np.arange(N // 2) / (N // 2)
beta = 2 * np.cos(np.pi * np.arange(n) / n)
band = np.abs(1 + beta[:, None] * np.exp(1j * phases)).ravel()
worst_band = np.max(np.abs(closed - np.sort(np.r_[band, -band])))
assert worst_band < 1e-11
gap_formula = np.min(np.abs(1 - np.abs(beta)))
assert abs(np.min(np.abs(closed)) - gap_formula) < 1e-11

# --- End states of an open uniform tube: number and decay ------------------
N = 60
levels, vectors = np.linalg.eigh(full_matrix(n, N, np.zeros(N), 1, 1))
inside = np.abs(levels) < 0.5 * gap_formula
assert inside.sum() == 2 * np.sum(np.abs(beta) < 1)
ring_weight = (vectors[:, inside]**2).sum(axis=1).reshape(N, n).sum(axis=1)
assert abs(ring_weight[2] / ring_weight[0] - beta[3]**2) < 1e-8

# --- Worked example: transistor-like profile on a (13,0) tube --------------
n, N = 13, 120
t = 2.7                     # eV
bond_nm = 0.142             # nm
barrier, drain = 0.3, -0.3  # eV, relative to the source
z_up, z_down, smooth = 4.0, 8.5, 1.0   # nm
temperature = 300.0         # K
mu = 0.0                    # eV
kT = k_B * temperature / q_e


def profile(z):
    up = 0.5 * (1 + np.tanh((z - z_up) / smooth))
    down = 0.5 * (1 + np.tanh((z - z_down) / smooth))
    return barrier * up + (drain - barrier) * down


x, z = honeycomb_tube(n, N)
z_ring = (z[::n] - z[0]) * bond_nm
length = z_ring[-1]
radius = n * np.sqrt(3) * bond_nm / (2 * np.pi)
U = profile(z_ring)
H = full_matrix(n, N, U, t, t)

start = time.perf_counter()
E_full, V_full = np.linalg.eigh(H)
time_full = time.perf_counter() - start

beta = 2 * np.cos(np.pi * np.arange(n) / n)
start = time.perf_counter()
chains = [eigh_tridiagonal(U, chain_links(N, t * b, t)) for b in beta]
time_chain = time.perf_counter() - start
E_union = np.sort(np.concatenate([c[0] for c in chains]))
spectrum_error = np.max(np.abs(E_full - E_union))
assert spectrum_error < 1e-10
pair_error = max(np.max(np.abs(chains[q][0] - chains[n - q][0]))
                 for q in range(1, n))
assert pair_error < 1e-10

# Electron density per atom, two spins
density_full = 2 * (V_full**2) @ expit(-(E_full - mu) / kT)
density_ring = sum(2 * (c[1]**2) @ expit(-(c[0] - mu) / kT)
                   for c in chains) / n
density_error = np.max(np.abs(density_full - np.repeat(density_ring, n)))
assert density_error < 1e-9
excess = n * density_ring.sum() - n * N
excess_drain = n * (density_ring[N // 2:] - 1).sum()
end_modes = np.flatnonzero(np.abs(beta) < 1)
# drain end states filled, source end states half filled
assert abs(excess - len(end_modes)) < 0.05

half_gap = t * np.abs(1 - np.abs(beta))
order = np.argsort(half_gap[:n // 2 + 1])
q1, q2 = int(order[0]), int(order[1])
E_c = chains[q1][0][N // 2]
E_v = chains[q1][0][N // 2 - 1]

# --- Neglected effect: potential varying around the ring -------------------
field = 1e8                       # V/m, equal to 1 MV/cm
V_side = field * radius * 1e-9    # eV
theta = 2 * np.pi * x / (np.sqrt(3) * n)
H_side = H.copy()
H_side[np.diag_indices(n * N)] += V_side * np.cos(theta)
E_side = np.linalg.eigvalsh(H_side)
max_shift = np.max(np.abs(E_side - E_full))
assert max_shift <= V_side + 1e-10
# second-order shift of the lowest conduction level from the chain states
psi = chains[q1][1][:, N // 2]
terms = np.concatenate([
    (V_side / 2 * (chains[p][1].T @ psi))**2 / (E_c - chains[p][0])
    for p in (q1 - 1, q1 + 1)])
index = np.searchsorted(E_union, E_c - 1e-7)
shift_full = E_side[index:index + 2].mean() - E_c
shift_second = terms.sum()
assert abs(shift_full - shift_second) < 0.01 * np.abs(terms).sum()
# first-order splitting of the degenerate end states at the source
near_zero = np.abs(E_union) < 0.05
assert near_zero.sum() == len(end_modes)
ends = [chains[q][1][:, np.argmin(np.abs(chains[q][0]))]
        for q in end_modes]
ends_energy = [chains[q][0][np.argmin(np.abs(chains[q][0]))]
               for q in end_modes]
small = np.diag(ends_energy)
for i in range(len(ends) - 1):
    small[i, i + 1] = small[i + 1, i] = V_side / 2 * (ends[i] @ ends[i + 1])
split_first = np.linalg.eigvalsh(small)
split_full = E_side[near_zero]
assert np.max(np.abs(split_first - split_full)) < 2e-3

# --- Other neglected effects ------------------------------------------------
misfit = np.cos(np.pi / n)
half_gap_curved = t * abs(1 - abs(beta[q1]) * misfit)
t_third = 0.1 * t
phase = np.exp(1j * np.linspace(0, 2 * np.pi, 20001))
axial_third = t + t_third * 2 * np.cos(2 * np.pi * q1 / n)
half_gap_third = np.min(np.abs(
    axial_third + t * beta[q1] * phase + t_third * phase**2))
thermal_ratio = np.exp(-(half_gap[q2] - half_gap[q1]) / kT)
eps_r = 4.0
coulomb = q_e / (4 * np.pi * epsilon_0 * eps_r * length * 1e-9)
z_fine = np.linspace(0, length, 20001)
peak_field = np.max(np.abs(np.gradient(profile(z_fine), z_fine))) * 10
span = U.max() - U.min()
decay_nm = 1.5 * bond_nm / abs(np.log(abs(beta[q2])))
assert abs(beta[q2]) < 1

print(f"small tubes: worst level error {worst_small:.1e} (units of t)")
print(f"small tubes: worst block error {worst_block:.1e} (units of t)")
print(f"closed tube: worst dispersion error {worst_band:.1e} (units of t)")
print(f"tube index n = {n}, rings N = {N}, matrix size = {n * N}")
print(f"hopping t = {t} eV, bond length = {bond_nm} nm")
print(f"tube length = {length:.2f} nm, diameter = {2 * radius:.3f} nm")
print(f"barrier = {barrier} eV, drain = {drain} eV, source = 0 eV")
print(f"steps at {z_up} and {z_down} nm, tanh width {smooth} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV, mu = {mu} eV")
for q in range(n // 2 + 1):
    print(f"q = {q}: 2cos(pi q/n) = {beta[q]:.4f}, zigzag hopping = "
          f"{t * beta[q]:.4f} eV, half-gap = {half_gap[q]:.4f} eV")
print(f"full versus chains: worst level error {spectrum_error:.1e} eV")
print(f"chains q and n-q: worst level difference {pair_error:.1e} eV")
print(f"worst density error {density_error:.1e} electrons per atom")
print(f"time, full matrix with vectors = {time_full:.2f} s")
print(f"time, all {n} chains with vectors = {time_chain:.4f} s")
print(f"lowest subband q = {q1}, second subband q = {q2}")
print(f"uniform-tube gap = {2 * half_gap[q1]:.4f} eV")
print(f"chain q = {q1}: highest valence level = {E_v:.4f} eV")
print(f"chain q = {q1}: lowest conduction level = {E_c:.4f} eV")
print(f"modes with end states: q = {end_modes.tolist()}")
print(f"end-state amplitude decay length, q = {q2}: {decay_nm:.3f} nm")
print(f"electrons minus atoms, whole tube = {excess:.3f}")
print(f"electrons minus atoms, drain half = {excess_drain:.3f}")
print(f"electrons per atom, first ring = {density_ring[0]:.4f}")
print(f"electrons per atom, last ring = {density_ring[-1]:.4f}")
print(f"screened transverse field = {field / 1e8:.1f} MV/cm, V = {V_side:.4f} eV")
print(f"largest level shift from it = {max_shift:.4f} eV")
print(f"conduction level shift, full = {shift_full * 1e3:.4f} meV")
print(f"conduction level shift, 2nd order = {shift_second * 1e3:.4f} meV")
print("source end levels, full (eV):", np.round(split_full, 4).tolist())
print("source end levels, 1st order (eV):", np.round(split_first, 4).tolist())
print(f"curvature without sigma terms: zigzag factor cos(pi/n) = {misfit:.4f}")
print(f"curvature without sigma terms: half-gap {half_gap_curved:.4f} eV")
print(f"third neighbours {t_third:.2f} eV: half-gap {half_gap_third:.4f} eV")
print(f"second-subband Boltzmann factor = {thermal_ratio:.2e}")
print(f"Coulomb scale, eps_r = {eps_r}: {coulomb:.4f} eV")
print(f"peak axial field = {peak_field:.2f} MV/cm")
print(f"potential-energy span = {span:.4f} eV")
print(f"gap minus span = {2 * half_gap[q1] - span:.4f} eV")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 77, in <module>
    H = full_matrix(n, N, U, t_a, t_z, t_3)
        ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 49, in full_matrix
    H[np.diag_indices(n * N)] += np.repeat(U, n)
numpy._core._exceptions._UFuncOutputCastingError: Cannot cast ufunc 'add' output from dtype('float64') to dtype('int64') with casting rule 'same_kind'
```

The author's reading of the failure: The fault was in the program, not in the physics. The small test tubes pass their hoppings as the integers 1 and 0, so the full matrix was created with an integer type, and the real-valued site energies could not be added to it in place. The matrix is now created as a floating-point array before the hoppings and site energies are added. No formula, test, tolerance or example parameter has changed.

The change:

```diff
@@ -45,6 +45,8 @@
     bond = np.abs(dist - 1) < 1e-6
     axial = np.abs(dx) < 1e-6
-    H = -t_axial * (bond & axial) - t_zigzag * (bond & ~axial)
-    H = H - t_third * (np.abs(dist - 2) < 1e-6)
+    H = np.zeros((n * N, n * N), dtype=float)
+    H -= t_axial * (bond & axial)
+    H -= t_zigzag * (bond & ~axial)
+    H -= t_third * (np.abs(dist - 2) < 1e-6)
     H[np.diag_indices(n * N)] += np.repeat(U, n)
     return H
```

The mended program passes:

```
small tubes: worst level error 1.1e-14 (units of t)
small tubes: worst block error 4.3e-15 (units of t)
closed tube: worst dispersion error 9.3e-15 (units of t)
tube index n = 13, rings N = 120, matrix size = 1560
hopping t = 2.7 eV, bond length = 0.142 nm
tube length = 12.64 nm, diameter = 1.018 nm
barrier = 0.3 eV, drain = -0.3 eV, source = 0 eV
steps at 4.0 and 8.5 nm, tanh width 1.0 nm
temperature = 300 K, kT = 0.02585 eV, mu = 0.0 eV
q = 0: 2cos(pi q/n) = 2.0000, zigzag hopping = 5.4000 eV, half-gap = 2.7000 eV
q = 1: 2cos(pi q/n) = 1.9419, zigzag hopping = 5.2431 eV, half-gap = 2.5431 eV
q = 2: 2cos(pi q/n) = 1.7709, zigzag hopping = 4.7815 eV, half-gap = 2.0815 eV
q = 3: 2cos(pi q/n) = 1.4970, zigzag hopping = 4.0420 eV, half-gap = 1.3420 eV
q = 4: 2cos(pi q/n) = 1.1361, zigzag hopping = 3.0675 eV, half-gap = 0.3675 eV
q = 5: 2cos(pi q/n) = 0.7092, zigzag hopping = 1.9149 eV, half-gap = 0.7851 eV
q = 6: 2cos(pi q/n) = 0.2411, zigzag hopping = 0.6509 eV, half-gap = 2.0491 eV
full versus chains: worst level error 5.0e-14 eV
chains q and n-q: worst level difference 5.3e-15 eV
worst density error 5.4e-15 electrons per atom
time, full matrix with vectors = 1.01 s
time, all 13 chains with vectors = 0.0153 s
lowest subband q = 4, second subband q = 5
uniform-tube gap = 0.7351 eV
chain q = 4: highest valence level = -0.2090 eV
chain q = 4: lowest conduction level = 0.2292 eV
modes with end states: q = [5, 6, 7, 8]
end-state amplitude decay length, q = 5: 0.620 nm
electrons minus atoms, whole tube = 3.987
electrons minus atoms, drain half = 4.028
electrons per atom, first ring = 0.9995
electrons per atom, last ring = 1.2215
screened transverse field = 1.0 MV/cm, V = 0.0509 eV
largest level shift from it = 0.0351 eV
conduction level shift, full = -0.2383 meV
conduction level shift, 2nd order = -0.2386 meV
source end levels, full (eV): [-0.035, -0.0123, 0.0127, 0.0353]
source end levels, 1st order (eV): [-0.035, -0.0123, 0.0127, 0.0353]
curvature without sigma terms: zigzag factor cos(pi/n) = 0.9709
curvature without sigma terms: half-gap 0.2784 eV
third neighbours 0.27 eV: half-gap 0.2890 eV
second-subband Boltzmann factor = 9.66e-08
Coulomb scale, eps_r = 4.0: 0.0285 eV
peak axial field = 3.00 MV/cm
potential-energy span = 0.5905 eV
gap minus span = 0.1446 eV
PASS
```
